# What a Steep Adsorption Isotherm Proves About Correlations Between Sites: test program

```python
"""
Result under test: for independent sites holding 0 or 1 molecule,
    d(theta)/d(ln p) = theta(1-theta) - V <= theta(1-theta),
and for interacting sites
    d(theta)/d(ln p) = theta(1-theta) - V + C.
theta: filled fraction of sites; p: pressure of an ideal gas at fixed T;
V: variance over sites of the mean occupancies;
C: sum of covariances between different sites, divided by the site number.
Binding energies are positive for bound molecules; pair energies are
negative for attraction. Energies in eV, pressures in Torr.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.stats import norm

rng = np.random.default_rng(7)
temperature = 400.0
kT = const.k * temperature / const.e
mean_binding = 0.80
attraction = 0.03
site_density = 5.0
step = 1e-3

# Gas activity: thermal wavelength checked by a sum over levels in a box.
mass = 18.0 * const.atomic_mass
wavelength = const.h / np.sqrt(2*np.pi*mass*const.k*temperature)
box = 1e-7
levels = np.arange(1, 40001)
level_energy = const.h**2 * levels**2 / (8*mass*box**2)
box_sum = np.exp(-level_energy/(const.k*temperature)).sum()
assert abs(box_sum*wavelength/box - 1) < 1e-3  # edge term is wavelength/(2 box)
p0 = const.k*temperature/wavelength**3/const.torr


def logistic(x):
    return 1/(1 + np.exp(-x))


def log_odds(x):
    return np.log(x/(1-x))


# Independent sites: random discrete distributions, slopes by differences.
largest_ratio = 0.0
for trial in range(400):
    count = rng.integers(2, 12)
    ln_K = rng.normal(0, rng.uniform(0.1, 4), count)
    share = rng.dirichlet(np.ones(count))

    def mixed_coverage(ln_p):
        return share @ logistic(ln_K + ln_p)

    x1, x2 = np.sort(rng.uniform(-4, 4, 2))
    theta = mixed_coverage(x1)
    slope = (mixed_coverage(x1+step) - mixed_coverage(x1-step))/(2*step)
    occupancy = logistic(ln_K + x1)
    variance = share @ (occupancy - theta)**2
    assert abs(slope - (theta*(1-theta) - variance)) < 1e-6
    assert slope <= theta*(1-theta) + 1e-6
    assert log_odds(mixed_coverage(x2)) - log_odds(theta) <= x2 - x1 + 1e-9
    largest_ratio = max(largest_ratio, slope/(theta*(1-theta)))


# Interacting sites: explicit sum over all configurations.
def all_states(number):
    codes = np.arange(2**number)[:, None]
    return ((codes >> np.arange(number)) & 1).astype(float)


def probabilities(states, pair_energy, binding, ln_p):
    exponent = states @ (binding/kT + ln_p - np.log(p0)) - pair_energy/kT
    weight = np.exp(exponent - exponent.max())
    return weight/weight.sum()


def coverage(states, pair_energy, binding, ln_p):
    prob = probabilities(states, pair_energy, binding, ln_p)
    return prob @ states.mean(axis=1)


def pressure_at(target, states, pair_energy, binding):
    return brentq(lambda x: coverage(states, pair_energy, binding, x) - target,
                  -30, 30, xtol=1e-11)


def analyse(states, pair_energy, binding, ln_p):
    prob = probabilities(states, pair_energy, binding, ln_p)
    mean = prob @ states
    covariance = states.T @ (prob[:, None]*states) - np.outer(mean, mean)
    theta = mean.mean()
    spread = mean.var()
    pair = (covariance.sum() - np.trace(covariance))/len(mean)
    slope = (coverage(states, pair_energy, binding, ln_p+step)
             - coverage(states, pair_energy, binding, ln_p-step))/(2*step)
    assert abs(slope - (theta*(1-theta) - spread + pair)) < 1e-5
    return theta, slope, spread, pair


side = 4
sites = side**2
states = all_states(sites)
grid = states.reshape(-1, side, side)
near_pairs = sum((grid*np.roll(grid, 1, axis=a)).sum(axis=(1, 2))
                 for a in (1, 2))
diagonal_pairs = sum((grid*np.roll(grid, (1, d), axis=(1, 2))).sum(axis=(1, 2))
                     for d in (1, -1))
patch_energy = -attraction*near_pairs
no_energy = np.zeros(len(states))
quantiles = norm.ppf((np.arange(sites)+0.5)/sites)
quantiles /= quantiles.std()
pattern = rng.permutation(quantiles)

# Without interaction the enumeration must return the site average.
test_binding = mean_binding + 0.05*pattern
langmuir = logistic(test_binding/kT - np.log(p0)).mean()
assert abs(coverage(states, no_energy, test_binding, 0.0) - langmuir) < 1e-10

rows = []
for sigma in (0.0, 0.05, 0.12):
    binding = mean_binding + sigma*pattern
    x_half = pressure_at(0.5, states, patch_energy, binding)
    x_low = pressure_at(0.1, states, patch_energy, binding)
    x_high = pressure_at(0.9, states, patch_energy, binding)
    theta, slope, spread, pair = analyse(states, patch_energy, binding, x_half)
    free_half = pressure_at(0.5, states, no_energy, binding)
    free = analyse(states, no_energy, binding, free_half)
    assert abs(free[3]) < 1e-9 and free[1] <= 0.25 + 1e-6
    free_ratio = np.exp(pressure_at(0.9, states, no_energy, binding)
                        - pressure_at(0.1, states, no_energy, binding))
    assert free_ratio > 81*(1 - 1e-6)
    start = pressure_at(0.02, states, patch_energy, binding)
    stop = pressure_at(0.98, states, patch_energy, binding)
    steepest = 0.0
    for x in np.linspace(start, stop, 41):
        prob = probabilities(states, patch_energy, binding, x)
        total = states.sum(axis=1)
        filled = prob @ total/sites
        number_variance = prob @ (total - filled*sites)**2
        steepest = max(steepest, number_variance/sites/(filled*(1-filled)))
    rows.append(dict(sigma=sigma, p=np.exp(x_half), slope=slope, V=spread,
                     C=pair, free=free[1], ratio=np.exp(x_high-x_low),
                     free_ratio=free_ratio, steepest=steepest,
                     p_high=np.exp(x_high), x=x_half))
assert abs(rows[0]["free"] - 0.25) < 1e-6
assert abs(rows[0]["free_ratio"] - 81) < 1e-4
assert rows[0]["slope"] > 0.25 and rows[1]["slope"] > 0.25
assert rows[2]["slope"] < 0.25 and rows[2]["C"] > 0

# Excess neighbours from a conditional average on the uniform patch.
uniform = np.full(sites, mean_binding)
prob = probabilities(states, patch_energy, uniform, rows[0]["x"])
given = prob*states[:, 0]
given /= given.sum()
excess = given @ states[:, 1:].sum(axis=1) - prob @ states[:, 1:].sum(axis=1)
assert abs(excess - rows[0]["C"]/0.5) < 1e-7

# A strong site repelling six weak sites that do not interact.
star = all_states(7)
star_extra, star_repulsion = 0.30, 0.40
star_energy = star_repulsion*star[:, 0]*star[:, 1:].sum(axis=1)
star_binding = np.full(7, mean_binding)
star_binding[0] += star_extra
star_results = [analyse(star, star_energy, star_binding, x)
                for x in np.linspace(-5, 5, 401)]
star_best = max(star_results, key=lambda r: r[1] - r[0]*(1-r[0]))
assert star_best[1] > star_best[0]*(1-star_best[0]) and star_best[3] > 0


# False alarms without any correlation between sites.
def pair_uptake(x):
    weights = np.array([1.0, np.exp(2*x)])
    return weights @ np.array([0, 2])/weights.sum()/2


for x in (-1.0, 0.0, 0.7):
    theta = pair_uptake(x)
    pair_slope = (pair_uptake(x+step) - pair_uptake(x-step))/(2*step)
    assert abs(pair_slope - 2*theta*(1-theta)) < 1e-5


def irreversible(x):
    run = solve_ivp(lambda t, y: np.exp(x)*(1-y), (0, 1), [0.0],
                    rtol=1e-10, atol=1e-12)
    return run.y[0, -1]


for x in (-1.5, 1.0, np.log(np.log(2))):
    dose_theta = irreversible(x)
    dose_slope = (irreversible(x+0.01) - irreversible(x-0.01))/0.02
    assert abs(dose_slope + (1-dose_theta)*np.log(1-dose_theta)) < 1e-4
    assert dose_slope > dose_theta*(1-dose_theta)

saturation_fraction = 0.90
x = log_odds(0.5*saturation_fraction)
false_slope = (logistic(x+step) - logistic(x-step))/(2*step*saturation_fraction)
assert false_slope > 0.25


# Finite patch against infinitely long strips.
def strip_slope(width):
    row = all_states(width)
    along = (row*np.roll(row, 1, axis=1)).sum(axis=1)
    h = 0.02

    def log_eigenvalue(x):
        half = 0.5*(row.sum(axis=1)*x + along*attraction/kT)
        matrix = np.exp(half[:, None] + half[None, :]
                        + attraction/kT*(row @ row.T))
        return np.log(np.linalg.eigvalsh(matrix)[-1])/width

    centre = -2*attraction/kT
    values = [log_eigenvalue(centre+d) for d in (-h, 0, h)]
    filled = (values[2]-values[0])/(2*h)
    assert abs(filled - 0.5) < 1e-4
    return (values[0] - 2*values[1] + values[2])/h**2


strip6, strip8 = strip_slope(6), strip_slope(8)
assert abs(strip6/strip8 - 1) < 0.02
assert abs(rows[0]["slope"]/strip8 - 1) < 0.10  # finite size of the patch

# Other arrangements of the same site energies.
arrangement = {}
for sigma in (0.05, 0.12):
    slopes = []
    for trial in range(10):
        binding = mean_binding + sigma*rng.permutation(quantiles)
        x = pressure_at(0.5, states, patch_energy, binding)
        slopes.append(analyse(states, patch_energy, binding, x)[1])
    arrangement[sigma] = (min(slopes), max(slopes))

# Upright-dipole repulsion between diagonal neighbours only, rough dipole
# moment. Farther dipoles are left out; unscreened, they together repel more
# than the diagonal ones and can bring the uniform slope below 1/4.
dipole_debye = 1.9
dipole = dipole_debye*1e-21/const.c
spacing = 1e-9/np.sqrt(site_density)
diagonal_repulsion = (dipole**2/(4*np.pi*const.epsilon_0
                      * (np.sqrt(2)*spacing)**3)/const.e)
dipole_energy = patch_energy + diagonal_repulsion*diagonal_pairs
x = pressure_at(0.5, states, dipole_energy, uniform)
dipole_slope = analyse(states, dipole_energy, uniform, x)[1]
assert dipole_slope > 0.25

# Some other neglected effects, from rough material values.
p_top = max(r["p_high"] for r in rows)
virial = -4e-4
nonideality = abs(virial)*p_top*const.torr/(const.R*temperature)
vapour_pressure = 2000.0
second_layer = p_top/vapour_pressure


def ln_K_of_temperature(T):
    length = const.h/np.sqrt(2*np.pi*mass*const.k*T)
    return mean_binding*const.e/(const.k*T) + np.log(length**3/(const.k*T))


drift = abs(ln_K_of_temperature(temperature+0.5)
            - ln_K_of_temperature(temperature-0.5))
attempt_rate = 1e13
strongest = mean_binding + 0.12*quantiles.max() + 4*attraction
time_mean = np.exp(mean_binding/kT)/attempt_rate
time_strong = np.exp(strongest/kT)/attempt_rate

print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"mean binding energy = {mean_binding:.2f} eV")
print(f"neighbour attraction = {attraction:.2f} eV")
print(f"site density = {site_density:.1f} nm^-2, spacing = {spacing*1e9:.3f} nm")
print(f"thermal wavelength = {wavelength*1e9:.5f} nm")
print(f"reference pressure p0 = {p0:.3e} Torr")
print(f"half-coverage pressure, equal free sites = "
      f"{p0*np.exp(-mean_binding/kT):.4f} Torr")
print(f"largest slope/bound, 400 random independent cases = {largest_ratio:.5f}")
for r in rows:
    print(f"SURFACE with energy spread = {r['sigma']:.2f} eV")
    print(f"  half-coverage pressure = {r['p']:.4f} Torr")
    print(f"  slope at half coverage = {r['slope']:.4f} (bound 1/4)")
    print(f"  site variance V = {r['V']:.4f}, pair term C = {r['C']:.4f}")
    print(f"  slope without attraction = {r['free']:.4f}")
    print(f"  p(90%)/p(10%) = {r['ratio']:.2f}, "
          f"without attraction = {r['free_ratio']:.2f}")
    print(f"  largest slope/bound, coverage 2-98% = {r['steepest']:.3f}")
print(f"excess molecules around one, uniform patch = {excess:.4f}")
print(f"star: extra binding = {star_extra:.2f} eV, "
      f"repulsion = {star_repulsion:.2f} eV")
print(f"star: coverage = {star_best[0]:.4f}, slope = {star_best[1]:.4f}, "
      f"bound = {star_best[0]*(1-star_best[0]):.4f}")
print(f"star: V = {star_best[2]:.4f}, C = {star_best[3]:.4f}")
print(f"irreversible dose: coverage = {dose_theta:.4f}, slope = {dose_slope:.4f}")
print(f"saturation taken as {saturation_fraction:.2f} of true: "
      f"apparent slope at 1/2 = {false_slope:.4f}")
print(f"long strips, uniform: slope width 6 = {strip6:.4f}, "
      f"width 8 = {strip8:.4f}")
for sigma, (low, high) in arrangement.items():
    print(f"10 arrangements, spread {sigma:.2f} eV: "
          f"slope {low:.4f} to {high:.4f}")
print(f"rough dipole = {dipole_debye:.1f} D, diagonal repulsion = "
      f"{diagonal_repulsion:.4f} eV")
print(f"uniform slope with diagonal repulsion = {dipole_slope:.4f}")
print(f"highest 90% pressure = {p_top:.3f} Torr")
print(f"rough virial coefficient = {virial:.1e} m^3/mol, "
      f"gas non-ideality = {nonideality:.1e}")
print(f"rough vapour pressure = {vapour_pressure:.0f} Torr, "
      f"second-layer fraction = {second_layer:.1e}")
print(f"shift of ln p for 1 K drift = {drift:.4f}")
print(f"binding shift for factor 10 in K = {kT*np.log(10):.4f} eV")
print(f"rough attempt rate = {attempt_rate:.0e} s^-1, "
      f"mean-site residence = {time_mean:.2e} s")
print(f"strongest surrounded site = {strongest:.3f} eV, "
      f"residence = {time_strong:.2e} s")
print("finished without a failed check")
```

Output:

```
temperature = 400 K, kT = 0.03447 eV
mean binding energy = 0.80 eV
neighbour attraction = 0.03 eV
site density = 5.0 nm^-2, spacing = 0.447 nm
thermal wavelength = 0.02057 nm
reference pressure p0 = 4.756e+09 Torr
half-coverage pressure, equal free sites = 0.3960 Torr
largest slope/bound, 400 random independent cases = 0.99995
SURFACE with energy spread = 0.00 eV
  half-coverage pressure = 0.0695 Torr
  slope at half coverage = 0.7892 (bound 1/4)
  site variance V = 0.0000, pair term C = 0.5392
  slope without attraction = 0.2500
  p(90%)/p(10%) = 6.45, without attraction = 81.00
  largest slope/bound, coverage 2-98% = 3.157
SURFACE with energy spread = 0.05 eV
  half-coverage pressure = 0.0734 Torr
  slope at half coverage = 0.3533 (bound 1/4)
  site variance V = 0.0756, pair term C = 0.1789
  slope without attraction = 0.1768
  p(90%)/p(10%) = 26.86, without attraction = 347.83
  largest slope/bound, coverage 2-98% = 1.528
SURFACE with energy spread = 0.12 eV
  half-coverage pressure = 0.0807 Torr
  slope at half coverage = 0.1248 (bound 1/4)
  site variance V = 0.1554, pair term C = 0.0302
  slope without attraction = 0.0990
  p(90%)/p(10%) = 2094.08, without attraction = 30633.45
  largest slope/bound, coverage 2-98% = 0.915
excess molecules around one, uniform patch = 1.0784
star: extra binding = 0.30 eV, repulsion = 0.40 eV
star: coverage = 0.4541, slope = 0.6197, bound = 0.2479
star: V = 0.0000, C = 0.3718
irreversible dose: coverage = 0.5000, slope = 0.3466
saturation taken as 0.90 of true: apparent slope at 1/2 = 0.2750
long strips, uniform: slope width 6 = 0.8137, width 8 = 0.8147
10 arrangements, spread 0.05 eV: slope 0.3071 to 0.4444
10 arrangements, spread 0.12 eV: slope 0.1075 to 0.1721
rough dipole = 1.9 D, diagonal repulsion = 0.0089 eV
uniform slope with diagonal repulsion = 0.4686
highest 90% pressure = 2.521 Torr
rough virial coefficient = -4.0e-04 m^3/mol, gas non-ideality = 4.0e-05
rough vapour pressure = 2000 Torr, second-layer fraction = 1.3e-03
shift of ln p for 1 K drift = 0.0643
binding shift for factor 10 in K = 0.0794 eV
rough attempt rate = 1e+13 s^-1, mean-site residence = 1.20e-03 s
strongest surrounded site = 1.153 eV, residence = 3.33e+01 s
finished without a failed check
```
